# Scalar density and $\varepsilon-3P$ of the free relativistic electron gas: test program

```python
"""Free relativistic electron gas: tests of
(A) n_s = <:psibar psi:> = sum of occupations * mc^2/E, and (B) eps - 3P = mc^2 n_s.
Roads: diagonalization of the 4x4 Dirac matrix, symbolic algebra, finite-box sums,
quadrature, finite differences. Tests 1-5 use hbar=m=c=1; examples use Hartree a.u."""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad
from scipy.constants import alpha, physical_constants as pc

mp.mp.dps = 40
rng = np.random.default_rng(1)
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
Z2, I2 = np.zeros((2, 2)), np.eye(2)
alph = np.array([np.block([[Z2, s], [s, Z2]]) for s in sig])
gam0 = np.block([[I2, Z2], [Z2, -I2]]).astype(complex)

def dirac(p):  # p has shape (N,3)
    return np.einsum('ni,iab->nab', p, alph) + gam0

def expect(v, op):  # expectation value in every eigenvector
    return np.einsum('nak,ab,nbk->nk', v.conj(), op, v).real

def radial(pmax, npts):  # Gauss-Legendre radii with random directions
    x, w = np.polynomial.legendre.leggauss(npts)
    r = 0.5 * pmax * (x + 1)
    d = rng.normal(size=(npts, 3))
    d /= np.linalg.norm(d, axis=1)[:, None]
    return r, 0.5 * pmax * w, r[:, None] * d

# 1. one-particle matrix elements
for p in 2 * rng.normal(size=(20, 3)):
    h = dirac(p[None])[0]
    E = np.sqrt(1 + p @ p)
    w, v = np.linalg.eigh(h)
    assert np.allclose(w, [-E, -E, E, E], atol=1e-12)
    assert np.allclose(h @ gam0 + gam0 @ h, 2 * np.eye(4), atol=1e-13)
    for sign, u in ((-1, v[:, :2]), (1, v[:, 2:])):
        assert np.allclose(u.conj().T @ gam0 @ u, sign / E * I2, atol=1e-12)
        for i in range(3):
            assert np.allclose(u.conj().T @ alph[i] @ u, sign * p[i] / E * I2, atol=1e-12)
    u = np.sqrt((E + 1) / (2 * E)) * np.vstack([I2, np.einsum('i,iab', p, sig) / (E + 1)])
    assert np.allclose(h @ u, E * u, atol=1e-12)
    assert np.allclose(u.conj().T @ u, I2, atol=1e-12)
    assert abs(np.sum(abs(v[2:, 3])**2) - (E - 1) / (2 * E)) < 1e-12

# 2. closed forms (times pi^2): derivatives, value at 0, series
x = sp.symbols('x', positive=True)
s = sp.sqrt(1 + x**2)
NS = (x * s - sp.asinh(x)) / 2
EP = (x * s * (1 + 2 * x**2) - sp.asinh(x)) / 8
PR = (x * s * (2 * x**2 - 3) + 3 * sp.asinh(x)) / 24
for F, integrand in ((NS, x**2 / s), (EP, x**2 * s), (PR, x**4 / (3 * s))):
    assert sp.simplify(sp.expand((sp.diff(F, x) - integrand) * s)) == 0
    assert F.subs(x, 0) == 0
assert sp.simplify(sp.expand(EP - 3 * PR - NS)) == 0
ser = sp.expand(sp.series(NS, x, 0, 11).removeO())
coef = [3 * ser.coeff(x, 2 * k + 3) for k in range(4)]
assert coef == [3 * sp.binomial(sp.Rational(-1, 2), k) / (2 * k + 3) for k in range(4)]
print("series of n_s/n in beta_F^2 (dimensionless):", coef)
ns_f, ep_f, pr_f = (sp.lambdify(x, F, 'mpmath') for F in (NS, EP, PR))

# 3. large-beta limit against quadrature
b = mp.mpf(1000)
ratio = 3 / b**3 * mp.quad(lambda t: t**2 / mp.sqrt(1 + t**2), [0, 1, 10, 100, b])
asym = 3 / (2 * b) * (1 - (mp.log(2 * b) - 0.5) / b**2)
assert abs(ratio / asym - 1) < 1 / b**4
print("beta_F=1000: n_s/n =", mp.nstr(ratio, 10), " asymptote =", mp.nstr(asym, 10))

# 4. finite periodic box, pressure by finite difference in the volume
g = np.arange(-3, 4)
lat = np.array([(i, j, k) for i in g for j in g for k in g if i*i + j*j + k*k <= 9], float)
L = 20.0
print("box (hbar=m=c=1): L =", L, "lambda, closed-shell N =", 2 * len(lat))
for name, occ in (("closed shell", np.ones((len(lat), 2))),
                  ("random occ.", rng.random((len(lat), 2)))):
    def energy(Lb):
        return np.sum(occ * np.linalg.eigvalsh(dirac(2 * np.pi * lat / Lb))[:, 2:])
    d = 1e-4  # central difference, error O(d^2)
    P = -(energy(L*(1+d)) - energy(L*(1-d))) / (L**3 * ((1+d)**3 - (1-d)**3))
    p = 2 * np.pi * lat / L
    v = np.linalg.eigh(dirac(p))[1][:, :, 2:]
    scal = np.sum(occ * expect(v, gam0))
    T = np.array([[np.sum(occ * expect(v, alph[i]) * p[:, j, None])
                   for j in range(3)] for i in range(3)]) / L**3
    assert abs(np.trace(T) / (3 * P) - 1) < 1e-6
    assert abs((energy(L) - 3 * P * L**3) / scal - 1) < 1e-6
    if name == "closed shell":
        assert np.allclose(T, P * np.eye(3), atol=1e-6 * P)
    print(f"box {name}: E={energy(L):.5f} 3PV={3*P*L**3:.5f} "
          f"E-3PV={energy(L)-3*P*L**3:.5f} sum<g0>={scal:.5f} mc^2")

# 5. finite T with positrons: Fermi function of h minus the vacuum projector
theta, mu = 0.5, 1.2
r, wt, p = radial(30.0, 200)
w, v = np.linalg.eigh(dirac(p))
docc = 1 / (np.exp((w - mu) / theta) + 1) - (w < 0)
meas = (wt * r**2 / (2 * np.pi**2))[:, None]
n_T, eps_T = np.sum(meas * docc), np.sum(meas * docc * w)
ns_T = np.sum(meas * docc * expect(v, gam0))
n_pos = -np.sum(meas * docc * (w < 0))

def p_grand(m):
    def f(q):
        E = np.sqrt(m * m + q * q)
        return q * q * (np.log1p(np.exp((mu - E) / theta)) + np.log1p(np.exp((-mu - E) / theta)))
    return theta / np.pi**2 * quad(f, 0, 40, epsabs=0, epsrel=1e-13, limit=200)[0]

def fsum(q):
    E = np.sqrt(1 + q * q)
    return q * q / E * (1 / (np.exp((E - mu) / theta) + 1) + 1 / (np.exp((E + mu) / theta) + 1))

P_T = p_grand(1.0)
assert abs(quad(fsum, 0, 40, epsabs=0, epsrel=1e-12, limit=200)[0] / np.pi**2 / ns_T - 1) < 1e-9
assert abs((eps_T - 3 * P_T) / ns_T - 1) < 1e-9
assert abs(-(p_grand(1 + 1e-4) - p_grand(1 - 1e-4)) / 2e-4 / ns_T - 1) < 1e-6
print(f"finite T: kT={theta} mc^2, mu={mu} mc^2")
print(f"  n(net)={n_T:.7f} n(positron)={n_pos:.7f} n_s={ns_T:.7f} lambda^-3")
print(f"  eps={eps_T:.7f} P={P_T:.7f} eps-3P={eps_T-3*P_T:.7f} mc^2/lambda^3")

# 6. worked examples, Hartree atomic units
c = 1 / mp.mpf(alpha)
GPa = pc['Hartree energy'][0] / pc['Bohr radius'][0]**3 / 1e9
N = lambda y, k=10: mp.nstr(y, k)
print("c =", N(c), "a.u.; mc^2 =", N(c**2), "Eh; lambda =", N(1 / c), "bohr")
print(f"1 Eh/bohr^3 = {GPa:.2f} GPa")

def eps_quad(n, m):  # energy density from its definition
    kF = mp.cbrt(3 * mp.pi**2 * n)
    return mp.quad(lambda q: q*q * mp.sqrt(m*m * c**4 + q*q * c*c), [0, kF/2, kF]) / mp.pi**2

cases = (("r_s = 2.66 bohr (Mg-like valence)", 3 / (4 * mp.pi * mp.mpf('2.66')**3)),
         ("n = 2Z^3/pi, Z = 12", 2 * mp.mpf(12)**3 / mp.pi),
         ("n = 2Z^3/pi, Z = 80", 2 * mp.mpf(80)**3 / mp.pi))
for name, n in cases:
    kF = mp.cbrt(3 * mp.pi**2 * n)
    b = kF / c
    eta = mp.sqrt(1 + b * b)
    ns, eps, P = ns_f(b)*c**3/mp.pi**2, ep_f(b)*c**5/mp.pi**2, pr_f(b)*c**5/mp.pi**2
    d = mp.mpf('1e-10')
    eq = eps_quad(n, 1)
    P_fd = n*n * (eps_quad(n*(1+d), 1)/(n*(1+d)) - eps_quad(n*(1-d), 1)/(n*(1-d))) / (2*d*n)
    ns_hf = (eps_quad(n, 1 + d) - eps_quad(n, 1 - d)) / (2 * d * c**2)
    for a1, a2 in ((eq, eps), (P_fd, P), (ns_hf, ns), (eq - 3 * P_fd, c**2 * ns)):
        assert abs(a1 / a2 - 1) < 1e-15
    r, wt, p = radial(float(b), 40)  # diagonalized states, double precision
    v = np.linalg.eigh(dirac(p))[1][:, :, 2:]
    wgt = 1.5 * wt * r**2 / float(b)**3
    avg = np.sum(wgt * expect(v, gam0).sum(axis=1))
    small = np.sum(wgt * np.sum(abs(v[:, 2:, :])**2, axis=(1, 2)))
    assert abs(avg / float(ns / n) - 1) < 1e-12
    assert abs(2 * small / float(1 - ns / n) - 1) < 1e-8
    if b < 1:  # alternating series bound
        assert abs(ns / n - (1 - 3 * b**2 / 10)) < 9 * b**4 / 56
    print("---", name)
    print("n =", N(n), "bohr^-3; k_F =", N(kF, 8), "bohr^-1")
    print("beta_F =", N(b), "; eta =", N(eta))
    print("beta_F*eta =", N(b * eta, 14), "; arsinh =", N(mp.asinh(b), 14))
    print("n_s =", N(ns), "bohr^-3; n_s/n =", N(ns / n))
    print("1-n_s/n =", N(1 - ns / n, 7), "; 3 beta^2/10 =", N(3 * b**2 / 10, 7))
    print(f"small-component fraction = {small:.6e}; 1/eta =", N(1 / eta, 8))
    print("eps =", N(eps), "; n mc^2 =", N(n * c**2), "Eh/bohr^3")
    print("t = eps-n mc^2 =", N(eps - n * c**2, 7), "Eh/bohr^3; 3P/t =", N(3*P/(eps - n*c**2), 7))
    print("P =", N(P, 8), "Eh/bohr^3 =", N(P * GPa, 5), "GPa; 3P/eps =", N(3 * P / eps, 7))
    print("eps-3P (quad.+fin.diff.) =", N(eq - 3 * P_fd), "Eh/bohr^3")
    print("mc^2 n_s (closed form)   =", N(c**2 * ns), "Eh/bohr^3")

print("ALL CHECKS PASSED")
```

It prints:

```
series of n_s/n in beta_F^2 (dimensionless): [1, -3/10, 9/56, -5/48]
beta_F=1000: n_s/n = 0.001499989349  asymptote = 0.001499989349
box (hbar=m=c=1): L = 20.0 lambda, closed-shell N = 246
box closed shell: E=307.00918 3PV=108.49123 E-3PV=198.51795 sum<g0>=198.51795 mc^2
box random occ.: E=148.90932 3PV=53.17074 E-3PV=95.73858 sum<g0>=95.73858 mc^2
finite T: kT=0.5 mc^2, mu=1.2 mc^2
  n(net)=0.1077438 n(positron)=0.0011626 n_s=0.0563246 lambda^-3
  eps=0.2422646 P=0.0619800 eps-3P=0.0563246 mc^2/lambda^3
c = 137.0359992 a.u.; mc^2 = 18778.86507 Eh; lambda = 0.007297352564 bohr
1 Eh/bohr^3 = 29421.02 GPa
--- r_s = 2.66 bohr (Mg-like valence)
n = 0.01268429929 bohr^-3; k_F = 0.72148808 bohr^-1
beta_F = 0.00526495289 ; eta = 1.00001386
beta_F*eta = 0.0052650258613917 ; arsinh = 0.0052649285668228
n_s = 0.01268419381 bohr^-3; n_s/n = 0.9999916842
1-n_s/n = 8.315795e-6 ; 3 beta^2/10 = 8.315919e-6
small-component fraction = 4.157898e-06; 1/eta = 0.99998614
eps = 238.1987257 ; n mc^2 = 238.1967449 Eh/bohr^3
t = eps-n mc^2 = 0.001980815 Eh/bohr^3; 3P/t = 1.99999
P = 0.0013205368 Eh/bohr^3 = 38.852 GPa; 3P/eps = 1.663153e-5
eps-3P (quad.+fin.diff.) = 238.1947641 Eh/bohr^3
mc^2 n_s (closed form)   = 238.1947641 Eh/bohr^3
--- n = 2Z^3/pi, Z = 12
n = 1100.078967 bohr^-3; k_F = 31.936081 bohr^-1
beta_F = 0.2330488422 ; eta = 1.026796846
beta_F*eta = 0.23929381612095 ; arsinh = 0.23098924373846
n_s = 1082.65864 bohr^-3; n_s/n = 0.9841644758
1-n_s/n = 0.01583552 ; 3 beta^2/10 = 0.01629353
small-component fraction = 7.917762e-03; 1/eta = 0.97390249
eps = 20991632.63 ; n mc^2 = 20658234.48 Eh/bohr^3
t = eps-n mc^2 = 333398.2 Eh/bohr^3; 3P/t = 1.981211
P = 220177.37 Eh/bohr^3 = 6.4778e+9 GPa; 3P/eps = 0.03146645
eps-3P (quad.+fin.diff.) = 20331100.51 Eh/bohr^3
mc^2 n_s (closed form)   = 20331100.51 Eh/bohr^3
--- n = 2Z^3/pi, Z = 80
n = 325949.3235 bohr^-3; k_F = 212.90721 bohr^-1
beta_F = 1.553658948 ; eta = 1.847662341
beta_F*eta = 2.8706371290845 ; arsinh = 1.2241639705639
n_s = 214649.028 bohr^-3; n_s/n = 0.6585349702
1-n_s/n = 0.341465 ; 3 beta^2/10 = 0.7241568
small-component fraction = 1.707325e-01; 1/eta = 0.54122443
eps = 9489814480.0 ; n mc^2 = 6120958365.0 Eh/bohr^3
t = eps-n mc^2 = 3.368856e+9 Eh/bohr^3; 3P/t = 1.620416
P = 1.8196498e+9 Eh/bohr^3 = 5.3536e+13 GPa; 3P/eps = 0.575243
eps-3P (quad.+fin.diff.) = 4030865135.0 Eh/bohr^3
mc^2 n_s (closed form)   = 4030865135.0 Eh/bohr^3
ALL CHECKS PASSED
```
